# Delay of an Electrothermal Switch Just Above Its Turning Voltage: test program

```python
"""Delay of an electrothermal threshold switch just above its turning voltage.

Model: C dT/dt = V^2 G(T,V) - (T - T0)/R,  G = G0 exp(-W(V)/(k T)),
W(V) = Ea - beta sqrt(V) (Poole-Frenkel barrier), tau = R C.
Result under test, with eta = V/Vturn - 1 -> 0+:
  delay = pi tau sqrt(2 Tt / (m (2 T0 - Tt))) / sqrt(eta) + constant + O(sqrt(eta)),
  Tt = turning temperature, m = 2 + beta sqrt(Vturn) / (2 k Tt).
The reduced rate is r(T,V) = R V^2 G - (T - T0), in kelvin per tau.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jnp_zeros

# Rough round parameters, regime of a niobium dioxide threshold switch
thickness = 20e-9          # m
radius = 50e-9             # m
barrier0 = 0.40            # eV
eps_fast = 10.0            # relative high-frequency permittivity
sigma0 = 1.5e5             # S/m, conductivity prefactor
R_th = 1.5e6               # K/W
heat_vol = 3.0e6           # J/(m^3 K)
kappa = 1.0                # W/(m K)
T0 = 300.0                 # K
T_end = 450.0              # K, temperature that defines switching
R_load = 200.0             # ohm
C_par = 1e-12              # F, parasitic capacitance

kB = const.k / const.e     # eV/K
area = np.pi * radius**2
G0 = sigma0 * area / thickness
C_th = heat_vol * area * thickness
tau = R_th * C_th
beta = np.sqrt(const.e / (np.pi * const.epsilon_0 * eps_fast * thickness))


def barrier(V):
    return barrier0 - beta * np.sqrt(V)


def conductance(T, V):
    return G0 * np.exp(-barrier(V) / (kB * T))


def rate(T, V):
    return R_th * V**2 * conductance(T, V) - (T - T0)


def turning(ambient):
    """Turning voltage and temperature from the closed-form fold condition."""
    def temperature(V):
        theta = barrier(V) / kB
        return 0.5 * theta * (1 - np.sqrt(1 - 4 * ambient / theta))

    def balance(V):
        T = temperature(V)
        return R_th * V**2 * conductance(T, V) - (T - ambient)
    V = brentq(balance, 0.4, 1.25, xtol=1e-15, rtol=1e-14)
    return V, temperature(V)


Vt, Tt = turning(T0)
rise = Tt - T0
m = 2 + beta * np.sqrt(Vt) / (2 * kB * Tt)
A = m * rise                                  # K per tau, per unit eta
B = (2 * T0 - Tt) / (2 * Tt * rise)           # 1/K per tau
lead = np.pi * np.sqrt(2 * Tt / (m * (2 * T0 - Tt)))   # in units of tau

# Turning point from its definition: the minimum of the rate touches zero


def lowest(V, func, upper):
    return minimize_scalar(lambda T: func(T, V), bounds=(T0, upper),
                           method="bounded", options={"xatol": 1e-7})


Vt_direct = brentq(lambda V: lowest(V, rate, 600.0).fun, 0.8, 1.25, xtol=1e-13)
Tt_direct = lowest(Vt_direct, rate, 600.0).x
assert abs(Vt_direct / Vt - 1) < 1e-9
assert abs(Tt_direct - Tt) < 1e-3

# Expansion coefficients from finite differences
hT, hV = 0.1, 1e-5
B_fd = (rate(Tt + hT, Vt) - 2 * rate(Tt, Vt) + rate(Tt - hT, Vt)) / (2 * hT**2)
A_fd = Vt * (rate(Tt, Vt + hV) - rate(Tt, Vt - hV)) / (2 * hV)
assert abs(B_fd / B - 1) < 1e-4 and abs(A_fd / A - 1) < 1e-6
assert abs(np.pi / np.sqrt(A_fd * B_fd) / lead - 1) < 1e-4


def delay(V, func=rate, middle=Tt, end=T_end):
    """Delay in units of tau by direct quadrature of dT / rate."""
    return quad(lambda T: 1 / func(T, V), T0, end, points=[middle],
                limit=500, epsabs=1e-10, epsrel=1e-10)[0]


def arc_integral(V):
    """Integral of dT / rate on a semicircle above the real axis."""
    centre, half = (T0 + T_end) / 2, (T_end - T0) / 2

    def integrand(phi):
        z = centre - half * np.exp(-1j * phi)
        return 1j * half * np.exp(-1j * phi) / rate(z, V)
    re = quad(lambda p: integrand(p).real, 0, np.pi, epsabs=1e-11, limit=200)[0]
    im = quad(lambda p: integrand(p).imag, 0, np.pi, epsabs=1e-11, limit=200)[0]
    return re + 1j * im


offset = arc_integral(Vt).real

# Exact residue identity at one percent overvoltage
eta1 = 0.01
V1 = Vt * (1 + eta1)


def slope(T, V):
    return R_th * V**2 * conductance(T, V) * barrier(V) / (kB * T**2) - 1


zero = Tt + 1j * np.sqrt(A * eta1 / B)
for _ in range(30):
    zero = zero - rate(zero, V1) / slope(zero, V1)
assert abs(rate(zero, V1)) < 1e-9 and zero.imag > 0
delay1 = delay(V1)
assert abs(2j * np.pi / slope(zero, V1) + arc_integral(V1) - delay1) < 1e-6

# Time integration of the heat balance reaches T_end at the same delay


def arrived(t, y):
    return y[0] - T_end


arrived.terminal = True
run = solve_ivp(lambda t, y: [rate(y[0], V1)], (0, 2 * delay1), [T0],
                events=arrived, rtol=1e-10, atol=1e-9)
assert abs(run.t_events[0][0] / delay1 - 1) < 1e-6

# Inverse-square-root law and decay of the remainder
small = np.array([4e-5, 1e-5])
t_small = np.array([delay(Vt * (1 + e)) for e in small])
remainder = t_small - lead / np.sqrt(small) - offset
exponent = np.log((t_small[1] - offset) / (t_small[0] - offset)) / np.log(0.25)
assert abs(exponent + 0.5) < 1e-3
assert np.all(np.abs(remainder) < 0.1)
assert abs(remainder[0] / remainder[1]) > 1.8

# Below the turning voltage the cell settles on the cool branch
V_low = Vt * (1 - eta1)
rest = solve_ivp(lambda t, y: [rate(y[0], V_low)], (0, 200), [T0],
                 method="LSODA", rtol=1e-10, atol=1e-9).y[0, -1]
rest_formula = Tt - np.sqrt(A * eta1 / B)
assert rest < Tt and abs(rate(rest, V_low)) < 1e-5
V_near = Vt * (1 - 1e-4)
cool_root = brentq(lambda T: rate(T, V_near), T0, Tt)
assert abs((Tt - cool_root) / np.sqrt(A * 1e-4 / B) - 1) < 0.05

# Lateral ripple: nonlinear heat equation on a strip against the formula
q = jnp_zeros(1, 1)[0] / radius               # first uneven mode of a disc
damping = kappa / heat_vol * q**2 * tau       # per tau
cells = 40
x = (np.arange(cells) + 0.5) * np.pi / cells  # q times position
mode = np.cos(x)
V4 = Vt * 1.04


def strip(t, T):
    padded = np.concatenate(([T[0]], T, [T[-1]]))
    lap = (padded[2:] - 2 * T + padded[:-2]) / (np.pi / cells)**2
    return rate(T, V4) + damping * lap


t_strip = delay(V4, end=420.0)
start_amp = 0.01
T_strip = solve_ivp(strip, (0, t_strip), T0 + start_amp * mode,
                    method="DOP853", rtol=1e-10, atol=1e-10).y[:, -1]
gain_strip = 2 * np.mean(T_strip * mode) / start_amp
gain_formula = rate(T_strip.mean(), V4) / rate(T0, V4) * np.exp(-damping * t_strip)
assert abs(gain_strip / gain_formula - 1) < 0.01
gain_bare = rate(T_end, V1) / rate(T0, V1)
gain1 = gain_bare * np.exp(-damping * delay1)

# Series load: the same expansion about a shifted turning point


def loaded_rate(T, Vs):
    V = brentq(lambda v: v * (1 + R_load * conductance(T, v)) - Vs,
               0.3 * Vs, Vs, xtol=1e-14, rtol=1e-14)
    return rate(T, V)


Vl = brentq(lambda V: lowest(V, loaded_rate, 420.0).fun, Vt, 1.1 * Vt, xtol=1e-13)
Tl = lowest(Vl, loaded_rate, 420.0).x
h = 0.5
Bl = (loaded_rate(Tl + h, Vl) - 2 * loaded_rate(Tl, Vl)
      + loaded_rate(Tl - h, Vl)) / (2 * h**2)
Al = Vl * (loaded_rate(Tl, Vl + hV) - loaded_rate(Tl, Vl - hV)) / (2 * hV)
lead_l = np.pi / np.sqrt(Al * Bl)
ta, tb = [delay(Vl * (1 + e), loaded_rate, Tl) for e in (1e-4, 4e-4)]
assert abs((ta - tb) / (lead_l * 50) - 1) < 0.01
assert Vl < V1
delay_l = delay(V1, loaded_rate, Tl)          # same source voltage as before

# Thermal noise: scaled normal form u' = a + u^2 + sqrt(2) * white noise


def noisy_ratio(a):
    integral = quad(lambda s: np.exp(-a * s**2 - s**6 / 12), 0, np.inf)[0]
    return 2 * np.sqrt(np.pi) * integral * np.sqrt(a) / np.pi


span = 30.0
backward = solve_ivp(lambda u, y: [1 - (1 + u**2) * y[0], y[0]], (-span, span),
                     [1 / (1 + span**2), 0.0], method="LSODA",
                     rtol=1e-9, atol=1e-11).y[1, -1]
tails = 2 * (np.pi / 2 - np.arctan(span))
assert abs((backward + tails) / np.pi - noisy_ratio(1.0)) < 1e-3
noise = const.k * Tt**2 / C_th                # K^2 per tau
eta_noise = B**(1 / 3) * noise**(2 / 3) / A

# Sizes of other neglected effects
I_t = Vt * conductance(Tt, Vt)
V_hot, T_hot = turning(358.0)
V_drift = turning(T0 + 1)[0]
field = Vt / thickness
tunnel = (4 * np.sqrt(2 * const.m_e) * (barrier0 * const.e)**1.5
          / (3 * const.hbar * const.e * field))
inner = thickness / (12 * kappa * area) / R_th
electrode = (4 / 3) * np.pi * radius**3 / (area * thickness)
ns = tau * 1e9

print(f"Film thickness {thickness*1e9:.0f} nm, radius {radius*1e9:.0f} nm")
print(f"Zero-field barrier {barrier0:.2f} eV, fast permittivity {eps_fast:.0f}")
print(f"Conductivity prefactor {sigma0/100:.0f} S/cm, G0 = {G0:.5f} S")
print(f"Thermal resistance {R_th:.2e} K/W")
print(f"Heat capacity per volume {heat_vol:.1e} J/(m^3 K), kappa {kappa:.1f} W/(m K)")
print(f"Ambient {T0:.0f} K, switching temperature {T_end:.0f} K")
print(f"Poole-Frenkel beta {beta:.5f} eV/V^0.5")
print(f"Heat capacity {C_th:.4e} J/K, tau = {ns:.4f} ns")
print(f"Turning voltage {Vt:.6f} V, by minimisation {Vt_direct:.6f} V")
print(f"Turning temperature {Tt:.3f} K, by minimisation {Tt_direct:.3f} K")
print(f"Barrier at turning {barrier(Vt):.5f} eV, 4kT0 = {4*kB*T0:.5f} eV")
print(f"Current at turning {I_t*1e6:.3f} uA, power {I_t*Vt*1e6:.3f} uW")
print(f"Voltage exponent m = {m:.4f}")
print(f"A = {A:.3f} K per tau, by differences {A_fd:.3f}")
print(f"B = {B:.6f} 1/K per tau, by differences {B_fd:.6f}")
print(f"Leading coefficient {lead:.5f} tau = {lead*ns:.4f} ns")
print(f"Constant term {offset:.5f} tau = {offset*ns:.4f} ns")
print("Overvoltage %, delay ns: quadrature, leading, leading + constant")
for e in (0.1, 0.01, 1e-3, 1e-4):
    first = lead / np.sqrt(e)
    print(f"  {100*e:.2f}  {delay(Vt*(1+e))*ns:.4f}  {first*ns:.4f}"
          f"  {(first+offset)*ns:.4f}")
print(f"Exponent after removing constant {exponent:.6f}")
print(f"Remainders at eta 4e-5, 1e-5: {remainder[0]:.6f}, {remainder[1]:.6f} tau")
print(f"Complex zero at 1% over: {zero.real:.3f} + {zero.imag:.3f} i K")
print(f"Settled T at 1% under {rest:.3f} K, leading formula {rest_formula:.3f} K")
print(f"Ripple damping {damping:.4f} per tau")
print(f"Ripple gain at 4% over, 420 K: strip {gain_strip:.5f}, formula {gain_formula:.5f}")
print(f"Ripple gain at 1% over, 450 K: {gain1:.5f}; without diffusion {gain_bare:.4f}")
print(f"Load {R_load:.0f} ohm: turning source voltage {Vl:.6f} V at {Tl:.3f} K")
print(f"Load shift of turning voltage {100*(Vl/Vt-1):.4f} %")
print(f"Loaded leading coefficient {lead_l:.5f} tau")
print(f"Loaded delay at source {V1:.6f} V: {delay_l*ns:.4f} ns")
print(f"Load times {C_par*1e12:.0f} pF: {R_load*C_par*1e9:.3f} ns")
print(f"Turning voltage at 358 K ambient {V_hot:.5f} V, temperature {T_hot:.2f} K")
print(f"Turning-voltage shift per +1 K ambient {100*(V_drift/Vt-1):.4f} %")
print(f"Rms thermal fluctuation in equilibrium at Tt, without self-heating {np.sqrt(noise):.4f} K")
print(f"Rounding overvoltage from thermal noise alone {100*eta_noise:.6f} %")
print(f"Mean noisy/noiseless delay there {noisy_ratio(1.0):.4f}, at 10 times {noisy_ratio(10.0):.4f}")
print(f"Internal/total thermal resistance {inner:.4f}")
print(f"Electrode half-spheres/film heat capacity (equal c) {electrode:.3f}")
print(f"Field at turning {field*1e-8:.4f} MV/cm")
print(f"Tunnel exponent (triangular barrier of zero-field height, no Coulomb lowering, free-electron mass) {tunnel:.2f}, thermal exponent {barrier(Vt)/(kB*Tt):.2f}")
print("PASS")
```

Output:

```
Film thickness 20 nm, radius 50 nm
Zero-field barrier 0.40 eV, fast permittivity 10
Conductivity prefactor 1500 S/cm, G0 = 0.05890 S
Thermal resistance 1.50e+06 K/W
Heat capacity per volume 3.0e+06 J/(m^3 K), kappa 1.0 W/(m K)
Ambient 300 K, switching temperature 450 K
Poole-Frenkel beta 0.16970 eV/V^0.5
Heat capacity 4.7124e-16 J/K, tau = 0.7069 ns
Turning voltage 1.034156 V, by minimisation 1.034156 V
Turning temperature 345.136 K, by minimisation 345.136 K
Barrier at turning 0.22742 eV, 4kT0 = 0.10341 eV
Current at turning 29.097 uA, power 30.090 uW
Voltage exponent m = 4.9013
A = 221.222 K per tau, by differences 221.222
B = 0.008180 1/K per tau, by differences 0.008180
Leading coefficient 2.33534 tau = 1.6508 ns
Constant term -4.01914 tau = -2.8410 ns
Overvoltage %, delay ns: quadrature, leading, leading + constant
  10.00  2.4603  5.2201  2.3792
  1.00  13.5881  16.5075  13.6666
  0.10  49.3223  52.2014  49.3604
  0.01  162.2209  165.0753  162.2344
Exponent after removing constant -0.500018
Remainders at eta 4e-5, 1e-5: -0.012223, -0.006201 tau
Complex zero at 1% over: 342.821 + 16.245 i K
Settled T at 1% under 330.840 K, leading formula 328.691 K
Ripple damping 0.3195 per tau
Ripple gain at 4% over, 420 K: strip 0.48732, formula 0.48673
Ripple gain at 1% over, 450 K: 0.01852; without diffusion 8.6083
Load 200 ohm: turning source voltage 1.040088 V at 346.910 K
Load shift of turning voltage 0.5736 %
Loaded leading coefficient 2.41270 tau
Loaded delay at source 1.044498 V: 23.1912 ns
Load times 1 pF: 0.200 ns
Turning voltage at 358 K ambient 0.80831 V, temperature 419.20 K
Turning-voltage shift per +1 K ambient -0.4506 %
Rms thermal fluctuation in equilibrium at Tt, without self-heating 0.0591 K
Rounding overvoltage from thermal noise alone 0.002096 %
Mean noisy/noiseless delay there 0.9351, at 10 times 0.9998
Internal/total thermal resistance 0.1415
Electrode half-spheres/film heat capacity (equal c) 3.333
Field at turning 0.5171 MV/cm
Tunnel exponent (triangular barrier of zero-field height, no Coulomb lowering, free-electron mass) 33.42, thermal exponent 7.65
PASS
```
